\section*{Linewidth crossover in the C49-to-C54 transformation}

Consider a C49 TiSi$_2$ line of width $W$ and length $L$. At $t=0$ it holds C54 nuclei, placed as a Poisson process of mean areal density $n$. Each nucleus spans the thickness and grows in-plane at constant speed $v$ in every direction. No nuclei form later, and the edges stop growth without adding nuclei.

A point is untransformed at time $t$ if no nucleus lies in the line within $r=vt$ of it. With $A$ the area of that region, the mean untransformed fraction is
\begin{equation}
X=\langle e^{-nA}\rangle ,
\end{equation}
averaged over points in the line.

\subsection*{Dimensional analysis}
The quantities $n,v,t,W,L$ contain two dimensions, length and time, which leaves three groups:
\begin{equation}
X=f(w,\tau,\ell),\qquad w=W\sqrt n,\quad \tau=vt\sqrt n,\quad \ell=L\sqrt n .
\end{equation}

\subsection*{Wide lines or early times}
Let $L\to\infty$ and $r\le W/2$. A point at distance $d<r$ from an edge loses the disc segment $c(d)=r^2\arccos(d/r)-d\sqrt{r^2-d^2}$. Averaging over the width gives
\begin{equation}
X=e^{-\pi nr^2}\left[1+\frac{2}{W}\int_0^r\left(e^{nc(d)}-1\right)\mathrm{d}d\right].
\end{equation}
Since $\int_0^r c\,\mathrm{d}d=2r^3/3$, the correction in brackets starts as $4nr^3/(3W)$ for $nr^2\ll1$. Setting $X=1/2$ and linearising in $1/W$ gives the half-time
\begin{equation}
t_{1/2}\simeq\frac1v\sqrt{\frac{\ln2}{\pi n}}\left(1+\frac{K}{w}\right),\qquad K=0.112.
\end{equation}

\subsection*{Narrow lines or late times}
For $r\gg W$, a point at distance $y$ from one edge has
\begin{equation}
A=\int_{-y}^{W-y}2\sqrt{r^2-u^2}\,\mathrm{d}u\simeq2Wr-\frac{y^3+(W-y)^3}{3r}.
\end{equation}
The width average of $y^3+(W-y)^3$ is $W^3/2$. Hence, for $nW^3/r\ll1$,
\begin{equation}
X\simeq e^{-2nWr}\left(1+\frac{nW^3}{6r}\right),\qquad
t_{1/2}\simeq\frac{\ln2}{2nWv}\left(1+\frac{w^4}{3\ln^2 2}\right).
\end{equation}

\subsection*{Crossovers}
Equating the leading half-times gives the crossover width. Equating the leading exponents at fixed $W$ gives the crossover time:
\begin{equation}
W_\times=\frac12\sqrt{\frac{\pi\ln2}{n}},\qquad t_\times=\frac{2W}{\pi v}.
\end{equation}
At fixed $W$, small $n$ therefore gives line behaviour and large $n$ film behaviour.

\subsection*{Finite length}
For $W\ll r\le L/2$, $A$ is $W$ times the reachable length. With $\lambda=nW$,
\begin{equation}
X\simeq e^{-2\lambda r}\left[1+\frac{2}{\lambda L}\left(e^{\lambda r}-1-\lambda r\right)\right].
\end{equation}
A line with at least one nucleus eventually transforms completely; an empty line never does. Thus
\begin{equation}
X(t\to\infty)=e^{-nWL}\simeq1-nWL\quad(nWL\ll1),
\end{equation}
and the length crossover is $L_\times=1/(nW)$.

\subsection*{Numbers for a molybdenum-implanted model}
Take $W=100$ nm and $L=4$ $\mu$m, with an assumed $v=50$ nm/s. The implant is assumed to raise $n$ from 1 to 10 $\mu$m$^{-2}$, leaving $v$ unchanged. Line half-times are for $L\to\infty$ and include the $w^4$ correction.

\begin{center}
\begin{tabular}{lcc}
 & No implant & Mo implant\\ \hline
$W_\times$ (nm) & 738 & 233\\
Film half-time (s) & 9.39 & 2.97\\
Line half-time (s) & 69.3 & 6.98\\
$L_\times$ ($\mu$m) & 10 & 1\\
Empty-line probability & 0.670 & 0.0183
\end{tabular}
\end{center}

Both cases have $W<W_\times$. To leading order the implant shortens the line half-time by a factor 10, but the film half-time by 3.16. Without the implant more than half of the lines are empty, so their mean transformed fraction stays below one half however long the anneal. At fixed $L$ and $v$, halving $W$ requires doubling $n$ to preserve both the empty-line probability and the leading narrow-line half-time.